# Counting split interstitials: octahedral and dumbbell sites in nickel

**Student:** A dumbbell is two atoms sharing one lattice site. I have its formation free energy $G$, so why is its concentration not simply $e^{-G/k_BT}$?

**Lecturer:** Because $G$ belongs to one dumbbell on a given site with a given axis, and symmetry supplies other axes with the same $G$. We count the axes first, then minimise the free energy.

**Student:** For $\langle100\rangle$ I see six directions: plus and minus along $x$, $y$ and $z$. Is the degeneracy six?

**Lecturer:** The two atoms are identical, so reversing the direction gives the same arrangement. We need undirected axes. Take direction vectors with components $0$ or $\pm1$, and let the power of $x$ count the nonzero components. Each component contributes $1+2x$, so

$$(1+2x)^3 = 1+6x+12x^2+8x^3 .$$

The coefficients count the $\langle100\rangle$, $\langle110\rangle$ and $\langle111\rangle$ directions. Halving them gives, per site of a face-centred cubic elemental crystal,

$$g_{100}=3,\qquad g_{110}=6,\qquad g_{111}=4 .$$

With two different species at the ends, reversal would give a different arrangement, and the halving would drop out.

**Student:** And the octahedral interstitial? It does not sit on a lattice site at all.

**Lecturer:** Nickel is compiled as face-centred cubic (Li 2021). The cubic cell holds 4 lattice sites. Its octahedral sites are the body centre and the 12 edge midpoints, each midpoint shared by 4 cells: $1+12/4=4$. That is one octahedral site per lattice site. The atom there has no axis to choose, so $g_{\rm oct}=1$. We assign to each lattice site the octahedral site displaced from it by half a cube edge along $[100]$.

**Student:** Before you minimise anything, what are you assuming?

**Lecturer:** These are the premises:

1. Temperature $T$ and pressure are fixed, and the crystal contains $M$ identical atoms.
2. Each configuration counted is a separate local minimum of the energy. Its free energy includes relaxation and vibrations within that one basin.
3. Defects do not interact, and each lattice site with its assigned octahedral site carries at most one defect.
4. Surfaces or dislocations can create and remove lattice sites without changing their own free energy.
5. The numbers of sites and defects are large enough for Stirling's formula.

Let $g_0$ be the Gibbs energy per atom of the perfect crystal. At a fixed number of sites, adding an atom in one specified configuration of type $t$ costs $\Delta_t$, and removing an atom from a specified site costs $\Delta_v$. The formation free energies are

$$G_t=\Delta_t-g_0,\qquad G_v=\Delta_v+g_0 .$$

**Student:** Why does $g_0$ enter with opposite signs?

**Lecturer:** Atoms are conserved. Let $n_v$ be the number of vacancies, $n_t$ the number of interstitials of type $t$, and $n_i=\sum_t n_t$. The number of lattice sites is then

$$N=M+n_v-n_i ,$$

and the number of defect-free sites is

$$n_0=N-n_v-n_i=M-2n_i .$$

The total Gibbs energy is

$$\begin{aligned}
G_{\rm tot}&=Ng_0+n_v\Delta_v+\sum_t n_t\Delta_t-k_BT\ln\Omega\\
&=Mg_0+n_vG_v+\sum_t n_tG_t-k_BT\ln\Omega .
\end{aligned}$$

The second line follows by inserting $N$. The number of arrangements is

$$\Omega=\frac{N!}{n_0!\,n_v!\prod_t n_t!}\prod_t g_t^{\,n_t}.$$

The factorials choose which sites carry which defect. Each interstitial then independently chooses one of its $g_t$ orientations.

**Student:** Please do the derivatives slowly. $N$ and $n_0$ both move.

**Lecturer:** Stirling's formula gives $\ln n!\simeq n\ln n-n$, whose derivative is $\ln n$. One more vacancy raises $N$ by one and leaves $n_0$ unchanged:

$$\frac{\partial\ln\Omega}{\partial n_v}=\ln N-\ln n_v .$$

One more interstitial of type $t$ lowers $N$ by one and $n_0$ by two:

$$\frac{\partial\ln\Omega}{\partial n_t}=-\ln N+2\ln n_0-\ln n_t+\ln g_t .$$

Setting the derivatives of $G_{\rm tot}$ to zero gives

$$G_v=k_BT\ln\frac{N}{n_v},\qquad G_t=k_BT\ln\frac{g_t\,n_0^2}{N\,n_t}.$$

With concentrations per lattice site, $c=n/N$, this becomes

$$c_v=e^{-G_v/k_BT},\qquad c_t=c_0^2\,g_t\,e^{-G_t/k_BT}.$$

**Student:** A vanishing derivative could also mark a maximum.

**Lecturer:** Not here. In Stirling form, $\ln\Omega$ is $N$ times the mixing entropy $-\sum_\alpha c_\alpha\ln c_\alpha$, plus terms linear in the $n_t$. The sum runs over defect-free sites and all defect types. That function is concave in the occupation numbers, and these depend linearly on $n_v$ and $n_t$. So $G_{\rm tot}$ is convex, and the stationary point is a minimum.

**Student:** Where does the square of $c_0$ come from?

**Lecturer:** From the two defect-free sites used per interstitial: one becomes defective, and the other disappears when its atom is taken. In the dilute limit $c_0\to1$, and summing over types gives

$$\boxed{\,c_i=\sum_t g_t\,e^{-G_t/k_BT}\,}$$

**Student:** Could I absorb $g_t$ into the free energy instead?

**Lecturer:** Yes, because $g_te^{-G_t/k_BT}=e^{-(G_t-k_BT\ln g_t)/k_BT}$. The term $k_B\ln g_t$ is the orientational entropy. But if your $G$ was obtained by summing the Boltzmann factors of all orientations, it already contains this term, and multiplying by $g_t$ again would count it twice. Premise 2 excludes that.

**Student:** Suppose the surfaces are too far away to supply or remove sites. Does everything collapse?

**Lecturer:** The separate concentrations need premise 4, but their product does not. Keep $N$ and $M$ fixed and create a separated Frenkel pair, which is one vacancy plus one interstitial of type $t$. Then $n_v$ and $n_t$ rise by one and $n_0$ falls by two. If such pairs form and recombine in equilibrium,

$$0=\Delta_v+\Delta_t-k_BT\ln\frac{g_t\,n_0^2}{n_v\,n_t}.$$

The pair free energy is $G_{{\rm FP},t}=\Delta_v+\Delta_t=G_v+G_t$, because $g_0$ cancels. Solving for $n_vn_t$, dividing by $N^2$ and summing over types gives

$$c_ic_v=c_0^2\sum_t g_t\,e^{-G_{{\rm FP},t}/k_BT}
\;\xrightarrow{\;c_0\to1\;}\;\sum_t g_t\,e^{-G_{{\rm FP},t}/k_BT}.$$

With a single interstitial type, the sum reduces to $g\,e^{-G_{\rm FP}/k_BT}$.

**Student:** So which configuration wins, the dumbbell or the octahedral site?

**Lecturer:** Divide their two concentrations. The factor $c_0^2$ cancels, so the ratio does not need the dilute limit:

$$r=\frac{c_{100}}{c_{\rm oct}}=3\,\exp\!\left(\frac{G_{\rm oct}-G_{100}}{k_BT}\right).$$

The Gibbs–Helmholtz relation at constant pressure, $\partial(G/k_BT)/\partial(1/k_BT)=H$, gives its temperature dependence:

$$\frac{\partial\ln r}{\partial(1/k_BT)}=H_{\rm oct}-H_{100}.$$

If the dumbbell has the lower formation enthalpy $H$, heating reduces its advantage. The factor 3 shifts $\ln r$ but leaves this slope unchanged.

**Student:** Put numbers on it for nickel.

**Lecturer:** I will use a model with nickel's face-centred cubic geometry and two interstitial types, $\langle100\rangle$ and octahedral. The energies are assumed: $G_{100}=$ 4.0 eV, $G_{\rm oct}=$ 4.2 eV and $G_v=$ 1.5 eV. I also assume that they do not vary with temperature, so each equals its formation enthalpy. The dilute formulas give:

| Quantity | 1000 K | 1400 K |
|---|---|---|
| $c_{100}$ | 2.08 × 10⁻²⁰ | 1.20 × 10⁻¹⁴ |
| $c_{\rm oct}$ | 6.81 × 10⁻²² | 7.60 × 10⁻¹⁶ |
| $c_i=c_{100}+c_{\rm oct}$ | 2.15 × 10⁻²⁰ | 1.27 × 10⁻¹⁴ |
| $c_v$ | 2.76 × 10⁻⁸ | 3.98 × 10⁻⁶ |
| $c_ic_v$ | 5.92 × 10⁻²⁸ | 5.07 × 10⁻²⁰ |
| $r=c_{100}/c_{\rm oct}$ | 30.6 | 15.7 |

**Student:** Are you entitled to set $c_0=1$ here?

**Lecturer:** We can bound the error. Since $c_0\le1$, the dilute $c_i$ is an upper bound on the full one, so $1-c_0\le c_v+c_i$ with the tabulated values. Hence $1-c_0^2=(1-c_0)(1+c_0)\le2(c_v+c_i)$. At 1400 K this bound is 7.97 × 10⁻⁶, and at 1000 K it is smaller.

**Student:** And if I had forgotten the orientations?

**Lecturer:** At 1400 K you would have found a ratio of 5.25 instead of 15.7. The octahedral share of all interstitials is 3.17 percent at 1000 K and 5.97 percent at 1400 K. It rises on heating because the octahedral configuration has the higher assumed enthalpy. These populations belong to the model with its assumed energies; the counts $g_{100}=3$ and $g_{\rm oct}=1$ follow from the crystal geometry.